The Moll–Ross Collector Current in a Nonuniformly Doped npn Base

**Theorem (Moll–Ross).** Let the base of a one-dimensional npn transistor in steady state extend from the emitter edge x = 0 to the collector edge x = W. Let p(x) be the hole density and D_n(x) the electron diffusivity. Then

J_C = q n_i² [exp(V_BE/V_T) − exp(V_BC/V_T)] / G,

G = ∫₀^W (p/D_n) dx,  V_T = kT/q,

under these assumptions:

(a) recombination and generation in the base are negligible;
(b) no hole current flows along x;
(c) both carriers obey Boltzmann statistics and local drift-diffusion, with the Einstein relation D = V_T μ;
(d) the temperature and the intrinsic density n_i are uniform;
(e) at each edge the quasi-Fermi levels are split by the applied junction voltage.

Here q > 0 is the elementary charge, and J_C is positive when electrons flow from emitter to collector. At given temperature, n_i and junction voltages, the base profile enters the current through the one number G. The density in G is that of the holes actually present, which may differ greatly from the dopant density.

## Proof

**Lemma 1 (field).** If the hole current vanishes, the electric field is E = V_T p′/p.

*Proof.* A prime denotes d/dx. The hole current density is

J_p = qμ_p pE − qD_p p′.

Set it to zero, divide by qμ_p p and use D_p/μ_p = V_T. ∎

Holes tend to diffuse away from where they are dense, and this field holds them back. If p falls towards the collector, E is negative. The force −qE on an electron is then positive and drives it to the collector.

**Lemma 2 (flux).** The electron flux towards the collector is

Γ = −(D_n/p) (pn)′.

*Proof.* Diffusion carries electrons down their density gradient, and drift carries them against the field:

Γ = −D_n n′ − μ_n nE.

Insert μ_n = D_n/V_T and Lemma 1:

Γ = −D_n (n′ + n p′/p) = −(D_n/p)(p n′ + n p′),

and the last bracket is (pn)′. ∎

*Proof of the theorem.* In steady state without recombination, Γ′ = 0. Multiply Lemma 2 by p/D_n and integrate, taking the constant Γ outside:

Γ ∫₀^W (p/D_n) dx = −∫₀^W (pn)′ dx,

ΓG = (pn)₀ − (pn)_W.  (1)

With Boltzmann statistics, electron and hole quasi-Fermi levels F_n and F_p give

pn = n_i² exp[(F_n − F_p)/kT].

By assumption (e), F_n − F_p is qV_BE at x = 0 and qV_BC at x = W. Substituting both values in (1) and setting J_C = qΓ gives the theorem. ∎

**Remark 1 (what was not used).** Neither charge neutrality nor low injection entered the proof of (1). It therefore holds between any two points where the assumptions hold, including points inside a space-charge region. There p falls exponentially with the potential barrier, so the integrand soon becomes small.

**Remark 2 (uniform base).** For constant p and D_n, G = pW/D_n. With the collector junction reverse biased, V_BC ≪ −V_T, the second exponential drops out and

J_C = q D_n n_i² exp(V_BE/V_T)/(pW).

This is plain diffusion: the electron density n(0) = n_i² exp(V_BE/V_T)/p falls linearly to zero across W.

**Remark 3 (high injection).** Injected electrons draw in extra holes, so G grows with current. Take uniform D_n, n(W) = 0, and injection so strong that neutrality gives p ≈ n over most of the base. Lemma 2 becomes

Γ = −(D_n/p)(p²)′ = −2D_n p′.

Thus p falls linearly, and Γ = 2D_n p(0)/W. Since p(0)² = n_i² exp(V_BE/V_T), the leading result is

J_C = (2qD_n n_i/W) exp[V_BE/(2V_T)].

The theorem still holds, but the voltage dependence of G has halved the exponent.

## What G does not determine

**Proposition 1 (transit time).** If n(W) = 0, the stored electrons per area divided by the flux are

τ_B = ∫₀^W (1/p) [∫ₓ^W (p/D_n) dx′] dx.

*Proof.* Integrate Lemma 2 from x to W instead of from 0. This gives p(x)n(x) = Γ∫ₓ^W (p/D_n)dx′. Divide by p, integrate over the base and divide by Γ. ∎

For p = p₀ exp(−ηx/W) and constant D_n, the inner integral divided by p is

(W/(ηD_n)) {1 − exp[−η(1 − x/W)]}.

A second integration gives

τ_B = (W²/D_n) (η − 1 + e^(−η))/η².

As η → 0 this tends to W²/(2D_n). For large positive η the field helps and τ_B tends to W²/(ηD_n). Mirroring the profile changes η to −η and lengthens the transit, while G and the current stay the same.

## Relaxing the assumptions

**Proposition 2 (varying gap).** If the gap E_g varies slowly with x while the band densities of states N_c and N_v are uniform, G/n_i² is replaced by

∫₀^W p/(D_n n_ie²) dx,  n_ie² = N_c N_v exp(−E_g/kT).

*Proof.* Let E_v and E_c = E_v + E_g be the band edges. Zero hole current means constant F_p, so p = N_v exp[(E_v − F_p)/kT] gives E_v′/kT = p′/p. From n = N_c exp[(F_n − E_c)/kT],

F_n′/kT = n′/n + p′/p + E_g′/kT.

Because (ln n_ie²)′ = −E_g′/kT, the right side is [ln(pn/n_ie²)]′. The flux Γ = −D_n n F_n′/kT is therefore

Γ = −(D_n n_ie²/p) (pn/n_ie²)′.

Divide by the prefactor and integrate. The ratio pn/n_ie² at each edge is the exponential of the junction voltage over V_T. ∎

**Proposition 3 (weak recombination).** Let Γ′ = −n/τ, with n(W) = 0 and a long lifetime τ. Write g(x) = ∫₀ˣ(p/D_n)dx′. To first order in 1/τ, the collector current at fixed V_BE and fixed p falls by the fraction

δ = ∫₀^W g(1 − g/G)/(pτ) dx,

and the recombination current is the following fraction of the collector current:

r = ∫₀^W (G − g)/(pτ) dx.

*Proof.* Let Γ_C be the flux at W. Then Γ(x) = Γ_C + ∫ₓ^W(n/τ)dx′. Insert this into (pn)₀ = ∫(pΓ/D_n)dx and exchange the order of the double integral:

(pn)₀ = Γ_C G + ∫₀^W (n/τ) g dx.

To lowest order n = Γ_C(G − g)/p. Hence (pn)₀ = Γ_C G(1 + δ), and Γ_C falls by the fraction δ to first order. Integrating n/τ itself and dividing by Γ_C gives r. ∎

In a uniform base g = px/D_n. The two integrals become δ = W²/(6D_nτ) and r = W²/(2D_nτ). Neglecting recombination thus requires W² ≪ D_nτ. Even a small r can matter to the base current, which is itself small.

**Proposition 4 (hole current and exit velocity).** A hole flux j_B towards the emitter changes (1) to

ΓG = (pn)₀ − (pn)_W + ∫₀^W (n j_B/D_p) dx.

If the electrons leave the base at a finite velocity v, so that n(W) = Γ/v, then with j_B = 0

Γ [G + p(W)/v] = (pn)₀.

*Proof.* The hole current is now J_p = −qj_B, so E/V_T = p′/p − j_B/(D_p p). The electron flux gains the term D_n n j_B/(D_p p). Multiplication by p/D_n and integration give the first equation. For the second, insert (pn)_W = p(W)Γ/v in (1) and collect the terms in Γ. ∎

The second equation replaces assumption (e) at the collector edge, where a moving electron stream needs a finite density.

## Example: a silicon carbide power transistor

The parameters are rough typical values for 4H-SiC at 300 K: E_g = 3.23 eV, N_c = 1.7×10¹⁹ cm⁻³, N_v = 2.5×10¹⁹ cm⁻³ and relative permittivity 9.7. They give n_i = 1.525×10⁻⁸ cm⁻³. The neutral base is 400 nm wide. Its aluminium density N_A falls exponentially from 5×10¹⁷ cm⁻³ at the emitter edge to 1×10¹⁷ cm⁻³ at the collector edge.

Aluminium is a deep acceptor, here 0.20 eV above the valence band with degeneracy factor 4. At low injection, neutrality and the occupation of the acceptors give

p = N_A/(1 + p/p₁),  p₁ = (N_v/4) exp(−0.20 eV/kT) = 2.729×10¹⁵ cm⁻³.

The positive root of this quadratic is

p = 2N_A/[1 + √(1 + 4N_A/p₁)].

At the emitter edge it is 3.56×10¹⁶ cm⁻³, and at the collector edge 1.52×10¹⁶ cm⁻³. The ionized fractions are 7.1 % and 15.2 %.

The electron mobility is modelled by

μ_n = 40 + 910/[1 + (N_A/2×10¹⁷ cm⁻³)^0.76] cm²/Vs.

With V_T = 25.852 mV, D_n rises from 8.86 to 15.83 cm²/s across the base. Trapezoidal quadrature gives G = 8.369×10¹⁰ s/cm⁴. At V_BE = 2.80 V, with the collector junction reverse biased,

n_i² exp(V_BE/V_T) = 2.539×10³¹ cm⁻⁶,

J_C = (1.602×10⁻¹⁹ C)(2.539×10³¹ cm⁻⁶)/(8.369×10¹⁰ s/cm⁴) = 48.6 A/cm² = 4.86×10⁵ A/m².

Putting N_A in place of p, with the same D_n, would give 4.55 A/cm², too small by a factor of 10.7.

**Transit time.** For this base τ_B = 46.9 ps. Mirroring both p and D_n leaves the current unchanged but raises τ_B to 100.9 ps, a ratio of 2.15. The exponential formula with constant D_n and the same end ratio of p, η = ln(3.560/1.521) = 0.85, gives a ratio of 1.77. The grading of D_n supplies the rest. The departure of p from an exponential changes the ratio by less than 0.1 %. A uniform base with D_n = 10 cm²/s and the same G and W takes 80 ps.

**Small corrections.** An assumed lifetime of 100 ns gives δ = 0.02 % and r = 0.05 %. For a current gain of 50 and a hole mobility of 80 cm²/Vs, letting the whole base current flow along x raises J_C by 0.16 %. An exit velocity of 2×10⁷ cm/s, the saturation velocity, raises the effective G by 0.9 %. Near-thermal electrons at a neutral edge leave no faster than the one-way thermal velocity √(2kT/πm), about 9×10⁶ cm/s for a mass m of 0.33 to 0.37 electron masses, and this value raises G by about 2 %. The Boltzmann error for holes, estimated by p/(√8 N_v), is 0.05 %.

For injection, the drift-diffusion equation was integrated numerically together with neutrality, p = N_A/(1 + p/p₁) + n. At the example's current n/p is 0.020 at the emitter edge, and G rises by 0.8 %. At 5000 A/cm² n/p reaches 0.79 and G is 1.91 times its low-injection value. That run describes the neutral base alone.

**Edges and collector voltage.** The neutral edges are not sharp. Linearizing the space charge about neutrality, with the acceptors still exchanging holes, gives a screening length

λ = √{εV_T/[qp(1 + s)]},  s = (p/p₁)/(1 + p/p₁).

It is 14 nm at the emitter edge and 22 nm at the collector edge. Shifting an edge by its own λ changes G by 6.8 % or 2.6 %, respectively.

Let the collector doping be N_D = 5×10¹⁵ cm⁻³, and take the depleted part of the base as uniformly doped and fully ionized, with the collector-edge value N_A = 1×10¹⁷ cm⁻³. In the depletion approximation a peak field F needs a width εF/(qN) on each side, so the junction drop is

V = (εF²/2q)(1/N_D + 1/N_A).

At 100 V, F = 0.42 MV/cm, or 17 % of a rough breakdown field of 2.5 MV/cm. Raising the drop to 110 V moves the base edge inwards by 11 nm and lowers G by 1.3 %. The neutral width of 400 nm belongs to the 100 V drop. These are depletion-approximation values. The deep acceptors ionize only gradually across the edge, so the holes end about 21 nm inside the depletion edge. Solving Poisson's equation for the same doping lowers G by 2.4 % at 100 V and gives 1.4 % for the step to 110 V.

**Large corrections.** J_C is proportional to exp(−E_g/kT), so an error of 10 meV in a uniform gap changes it by a factor exp(10/25.852) = 1.47. If the gap is 10 meV narrower at the emitter edge and this narrowing fades linearly to zero at the collector edge, Proposition 2 gives a factor of 1.26. A mobility 20 % higher along the current direction, a rough allowance for the crystal's anisotropy, raises J_C by 20 %.

For temperature, let μ_n vary as T⁻², N_c and N_v as T^(3/2), and the gap fall by 0.33 meV/K. At fixed V_BE, warming from 300 to 310 K then multiplies J_C by 1.79, although G grows by a factor of 1.19. At 450 K, G is 6.05 times its value at 300 K. Since D_n varies as 1/T in this model, slower diffusion accounts for a factor of 1.5. The remaining factor of about 4 is the rise in hole density, weighted by 1/D_n, as more acceptors ionize.

**The lateral base.** In a real device the base current reaches the middle of the emitter stripe sideways. The sheet resistance of this base is

R = 1/(qμ_p∫p dx) = 81 kΩ per square.

Take a stripe fed from both sides, with half-width w = 5 µm. If the base current density J_B = J_C/50 is uniform, the lateral current per unit stripe length at distance y from the centre is J_B y. The voltage drop to the centre is

ΔV = R J_B w²/2 = 9.9 mV,

and the local current there is exp(−ΔV/V_T) = 0.68 of its edge value. With constant gain and sheet resistance this overstates the drop, because the base current also weakens towards the centre.

**The real case.** Base widths of some hundreds of nanometres and aluminium densities near 10¹⁷ cm⁻³ are in the regime of 4H-SiC power transistors. The current density of 49 A/cm² is low for such a device, and 100 V is well below the kilovolt range for which many are built. Together, however, they dissipate about 4.9 kW/cm². One-dimensional conduction through 350 µm of SiC, with a thermal conductivity of 3.7 W/(cm K), to an ideal heat sink would warm the device by about 46 K. With the temperature dependence above, a steady state at fixed V_BE needs a thermal resistance below about 0.0013 K cm²/W, against 0.0095 K cm²/W for that substrate alone. The 300 K figures therefore describe short pulses, in which the rise at constant power would be roughly 1 K after 0.3 µs and 10 K after 30 µs. At fixed V_BE the current grows as the device warms, so 10 K is reached in roughly half that time and thermal runaway follows. They do not describe continuous operation at 100 V. Three geometric idealizations were sized here: sharp base edges, a base width unaffected by a 10 V change at the collector, and a single V_BE across the stripe. The last has the largest effect. It costs up to about a third of the local current at the centre within the estimate above, and more at higher current if gain and geometry are unchanged. The theorem then applies locally, with the junction voltage at each point of the stripe. The absolute current is uncertain as well, because n_i² depends exponentially on the gap and temperature. A gap error of 20 meV alone changes it by a factor of 2.2.
